\textbf{Question: Does my Kane--Mele band structure split, and can both parts have Wannier functions?}

These levels belong to a four-band spinful $p_z$ graphene model with Rashba coupling. They are made for the exercise and rounded, with independent errors of standard deviation $\sigma=1$ meV.

At $\Gamma$: doublets $\Gamma_1=-7513$ meV and $\Gamma_2=7508$ meV.

At $K$: singlets $a=-22$ meV and $b=-12$ meV, doublet $c=11$ meV.

What are the couplings, and how certain is the splitting?

\textbf{Answer}

Take the double group of $p6mm$ with time reversal. For bond vectors $\boldsymbol\delta_j$ at angles $2\pi j/3$ ($j=0,1,2$), define $f_n=\sum_j e^{i(\mathbf k\cdot\boldsymbol\delta_j+2\pi nj/3)}$, $n=0,\pm1$. In sublattice blocks, with Pauli spin matrix $s_z$,
\begin{equation}
H=\epsilon+\begin{pmatrix}ms_z&B\\B^\dagger&-ms_z\end{pmatrix},\quad
B=\begin{pmatrix}-tf_0&-\lambda f_-\\\lambda f_+&-tf_0\end{pmatrix},\quad
m=\Delta\frac{|f_+|^2-|f_-|^2}{9}.
\end{equation}
The unknowns are the site energy $\epsilon$, hopping $t\ge0$, intrinsic spin--orbit coupling $\Delta$ and Rashba coupling $\lambda\ge0$.

\textbf{Inversion.} The triple $(f_0,f_+,f_-)$ is $(3,0,0)$ at $\Gamma$ and $(0,3,0)$ at $K$, so
\begin{equation}
\Gamma_{1,2}=\epsilon\mp3t,\qquad a,b=\epsilon-\Delta\mp3\lambda,\qquad c=\epsilon+\Delta.
\end{equation}
A combination $\sum w_iE_i$ of data has error $\sum w_i\,\delta E_i$. Independence removes the cross terms from its mean square, leaving the variance $\sigma^2\sum w_i^2$. Hence
\begin{align}
t&=(\Gamma_2-\Gamma_1)/6=2503.5\ \mathrm{meV},&\sigma_t&=\sigma/\sqrt{18}=0.2\ \mathrm{meV},\\
\lambda&=(b-a)/6=1.7\ \mathrm{meV},&\sigma_\lambda&=\sigma_t,\\
\Delta&=(2c-a-b)/4=14.0\ \mathrm{meV},&\sigma_\Delta&=\sigma\sqrt{3/8}=0.6\ \mathrm{meV},\\
\epsilon&=(2c+a+b)/4=-3.0\ \mathrm{meV},&\sigma_\epsilon&=\sigma_\Delta.
\end{align}

\textbf{Gap.} Put $u=|f_0|$. The identities $|f_+|^2+|f_-|^2=9-u^2$ and $f_+f_-=f_0^2-3f_0^*$ give, for $u\le1$,
\begin{equation}
\frac{81m^2}{\Delta^2}\ge(9-u^2)^2-4u^2(3+u)^2=3(3+u)^3(1-u)\ge81(1-u^2).
\end{equation}
Thus $m^2\ge\Delta^2(1-u^2)$, which holds trivially for $u>1$. Since $t>\Delta>0$, the levels at $\lambda=0$, namely $\epsilon\pm\sqrt{t^2u^2+m^2}$, stay at least $\Delta$ from $\epsilon$. The Rashba term has norm at most $3\lambda$, so by Weyl's inequality the central gap throughout the zone is at least
\begin{equation}
G=2(\Delta-3\lambda)=c+\frac a2-\frac{3b}{2}=18.0\ \mathrm{meV}.
\end{equation}
Its error is $\sigma\sqrt{7/2}=1.9$ meV, so $G$ is positive by 9.6 standard deviations.

\textbf{Graph.} Give each occurrence of a little-group irrep its own node: the five levels above and the Kramers doublets $M_1<M_2$ at $M$. Along the mirror lines $\Gamma K$, $KM$ and $M\Gamma$, each band is an edge joining nodes that share a mirror eigenvalue $\pm i$. Doublets carry both values, the two singlets opposite ones. With $A$ counting edges and $D$ the diagonal matrix of degrees, $L=D-A$ obeys
\begin{equation}
x^TLx=\frac12\sum_{ij}A_{ij}(x_i-x_j)^2.
\end{equation}
Therefore $Lx=0$ precisely when $x$ is constant on each component: the multiplicity of zero counts the disconnected band groups.

The gap forces $\Gamma_1$ and $M_1$ each to join $a$ and $b$, with double edges $\Gamma_1M_1$, $\Gamma_2M_2$, $\Gamma_2c$ and $cM_2$. Then
\begin{equation}
\det(z-L)=z^2(z-2)(z-4)(z-6)^3,
\end{equation}
giving two groups. Compatibility also allows the order $a<c<b$, reached for $3\lambda>2\Delta$. Joining bands in energy order then links $c$ to all four $\Gamma$ and $M$ nodes, and zero is simple. Your data select the disconnected graph.

\textbf{Wannier functions.} A band representation is spanned by symmetric, exponentially localised Wannier functions. It is elementary if it is not a sum of smaller band representations. So when an elementary one splits, at least one part has no such functions.

Here Kramers' theorem requires an even number of orbitals per site. A smaller band representation therefore has two bands and one site per cell, the hexagon centre. Threefold rotation about that centre then has the same eigenvalues at $\Gamma$ and $K$.

At $\Gamma$, however, the $p_z$ states have the spin eigenvalues $e^{\pm i\pi/3}$. A singlet at $K$ has $-1$, because a mirror conjugates the rotation into its inverse and its cube is $-1$. No two-band representation drawn from these bands can contain a singlet. Your four bands are thus elementary yet disconnected, and the lower pair has no symmetric localised Wannier functions.